# Exponential Attenuation of Remote-Charge Scattering in a Two-Dimensional Channel

In a modulation-doped transistor the electrons move in a thin layer of GaAs, while the donors that supplied them sit behind a spacer in the neighbouring AlGaAs. The ionised donors still deflect the electrons through their electric field. The question is how fast this disturbance dies away as the spacer is widened, and how much of that decay reaches the mobility.

Let the channel be the plane $z=0$, with zero thickness for now, and let fixed charge lie in the plane $z=d>0$. The medium has uniform permittivity $\kappa$. Atomic units are used in the algebra, so that $\hbar=e=m_e=1$ and Poisson's equation reads $\kappa\nabla^2\phi=-4\pi\rho$. In-plane Fourier components are defined by $f(\mathbf q)=\int d^2r\,e^{-i\mathbf q\cdot\mathbf r}f(\mathbf r)$.

If the areal charge density is $\sigma(\mathbf r)$, each component with $q>0$ obeys

$$\phi''(z)-q^2\phi(z)=-\frac{4\pi}{\kappa}\,\sigma(\mathbf q)\,\delta(z-d),$$

because two in-plane derivatives produce $-q^2$. Away from the charged plane the solutions are $e^{\pm qz}$. The potential must be continuous and must vanish far away on both sides, which leaves $\phi=Ae^{-q|z-d|}$. Integrating the equation across $z=d$ fixes $A$: the slope changes from $+qA$ to $-qA$, so $-2qA=-4\pi\sigma(\mathbf q)/\kappa$. In the channel, therefore,

$$\phi(\mathbf q,0)=\frac{2\pi}{\kappa q}\,\sigma(\mathbf q)\,e^{-qd},\qquad
|\phi(\mathbf q,0)|^2=\left(\frac{2\pi}{\kappa q}\right)^2|\sigma(\mathbf q)|^2e^{-2qd}.$$

This is the attenuation law. It holds for any arrangement of charge in the plane, since the arrangement enters through $\sigma(\mathbf q)$ alone. A ripple of wavelength $2\pi/q$ has positive and negative parts whose fields cancel at distances beyond about $1/q$; fine ripples are lost first.

A perfectly uniform plane has no component with $q>0$ and does not scatter at all. What scatters is the graininess of the charge. For unit charges at positions $\mathbf R_j$, $\sigma(\mathbf q)=\sum_j e^{-i\mathbf q\cdot\mathbf R_j}$, and

$$\langle|\sigma(\mathbf q)|^2\rangle=\sum_{j}1+\sum_{j\neq l}\langle e^{-i\mathbf q\cdot(\mathbf R_j-\mathbf R_l)}\rangle .$$

If the positions are independent and uniformly distributed over an area $\mathcal A$ with periodic boundaries, each average in the second sum factorises into averages of plane waves, which vanish for $q>0$. The first sum is the number of charges, $N\mathcal A$. Correlated positions give $N\mathcal A\,S(q)$ instead, which defines the structure factor $S(q)$. Scattering by independent charges is thus described by one charge's potential energy,

$$V_0(q)=\frac{2\pi}{\kappa q}e^{-qd},$$

with $|V_0|^2$ multiplied by the number of charges. In lowest order the sign of the interaction drops out on squaring.

The electrons rearrange themselves and weaken this potential. Let $U_q$ be the amplitude of the total potential energy at wavevector $\mathbf q$. To first order, a plane wave $e^{i\mathbf k\cdot\mathbf r}$ acquires admixtures $U_{\pm q}/(E_{\mathbf k}-E_{\mathbf k\pm\mathbf q})$ of the waves with wavevectors $\mathbf k\pm\mathbf q$. The density component at $\mathbf q$ receives one term from each admixture, and the two are equal after summing over $\mathbf k$ and $-\mathbf k$. With two spins,

$$\delta n_q=-\chi U_q,\qquad
\chi=4\int_{k<k_F}\frac{d^2k}{(2\pi)^2}\,\frac{1}{E_{\mathbf k+\mathbf q}-E_{\mathbf k}},$$

where the principal value is understood and the temperature is zero. For one parabolic valley of isotropic mass $m$, with $\mathbf q$ along $x$, the denominator is $(q/m)(k_x+q/2)$. The $k_y$ integration gives the width $2\sqrt{k_F^2-k_x^2}$. Writing $k_x=k_Fx$ and $c=q/2k_F$,

$$\chi=\frac{2mk_F}{\pi^2q}\,\mathrm P\!\!\int_{-1}^{1}\frac{\sqrt{1-x^2}}{x+c}\,dx .$$

Use $1-x^2=(1-c^2)-(x+c)(x-c)$ in the numerator, after multiplying and dividing by $\sqrt{1-x^2}$. The integral becomes

$$(1-c^2)\,\mathrm P\!\!\int_{-1}^{1}\frac{dx}{(x+c)\sqrt{1-x^2}}-\int_{-1}^{1}\frac{x-c}{\sqrt{1-x^2}}\,dx .$$

The second integral is $-\pi c$. In the first, put $x=\cos\varphi$ and $t=\tan(\varphi/2)$, which turns it into $\frac{2}{1-c}\,\mathrm P\!\int_0^\infty dt/(t_0^2-t^2)$ with $t_0^2=(1+c)/(1-c)$. The antiderivative $\frac{1}{2t_0}\ln\left|\frac{t_0+t}{t_0-t}\right|$ vanishes at both ends, and its values on the two sides of the pole cancel. So for $c<1$ the whole expression equals $\pi c$, and

$$\chi=\frac{2mk_F}{\pi^2q}\,\frac{\pi q}{2k_F}=\frac m\pi\qquad(q<2k_F).$$

Elastic scattering on the Fermi circle never transfers more than $2k_F$, so this constant serves for the whole calculation at zero temperature.

Extra electrons raise the potential energy by $(2\pi/\kappa q)\,\delta n_q$. Hence $U_q=U_q^{\rm ext}-(2m/\kappa q)U_q$, and the screened potential of one charge is

$$V(q)=\frac{V_0(q)}{1+q_s/q}=\frac{2\pi e^{-qd}}{\kappa(q+q_s)},\qquad q_s=\frac{2m}{\kappa}.$$

This is linear, mean-field screening without exchange or correlation corrections. The screening factor depends on $q$ but not on $d$, so in this model the squared potential keeps its factor $e^{-2qd}$ after screening too. The reason is geometrical: a channel of zero thickness responds to the potential in its own plane and has no other information about where the source lies.

The mobility needs a sum over scattering angles. The golden rule gives the rate from $\mathbf k$ to $\mathbf k'$ as $2\pi(N/\mathcal A)|V(q)|^2\delta(E_{\mathbf k'}-E_{\mathbf k})$, with $q=|\mathbf k'-\mathbf k|$. A deflection through $\theta$ removes the fraction $1-\cos\theta$ of the forward momentum. For elastic scattering in an isotropic band, this weight gives the relaxation time of the linearised Boltzmann equation. Replacing the sum over $\mathbf k'$ by $\mathcal A\int d^2k'/(2\pi)^2$ and using $k'dk'=m\,dE'$,

$$\frac1\tau=\frac{mN}{\pi}\int_0^\pi d\theta\,|V(q)|^2(1-\cos\theta),\qquad q=2k\sin\frac\theta2 .$$

The range $0$ to $2\pi$ has been folded onto $0$ to $\pi$, which supplies a factor 2. At zero temperature $k=k_F=\sqrt{2\pi n}$, where $n$ is the electron density, and the mobility is $\mu=\tau/m$.

Without screening, $1-\cos\theta=2\sin^2(\theta/2)=q^2/2k^2$ cancels the $1/q^2$ in $|V_0|^2$:

$$\frac1{\tau_0}=\frac{2\pi mN}{\kappa^2k^2}\int_0^\pi e^{-4kd\sin(\theta/2)}\,d\theta .$$

At $d=0$ the integral is $\pi$. For $kd\gg1$ small angles dominate, $\sin(\theta/2)\approx\theta/2$, and it tends to $1/(2kd)$. At fixed $k$ the unscreened rate therefore falls as $1/d$, although each of its Fourier components falls exponentially.

With screening there is a second limit. Let $k_Fd\gg1$ and $q_sd\gg1$. Then $q\approx k_F\theta$, $1-\cos\theta\approx\theta^2/2$, and $V\approx(2\pi/\kappa q_s)e^{-k_Fd\theta}=(\pi/m)e^{-k_Fd\theta}$. The upper limit of integration may be moved to infinity, so that

$$\frac1\tau\approx\frac{mN}{\pi}\,\frac{\pi^2}{m^2}\,\frac12\int_0^\infty\theta^2e^{-2k_Fd\theta}d\theta
=\frac{\pi N}{8m(k_Fd)^3},\qquad
\mu\approx\frac{8(k_Fd)^3}{\pi N}.$$

The integral is $2/(2k_Fd)^3$. Permittivity and mass have dropped out. The weight $\theta^2e^{-2k_Fd\theta}$ peaks at $\theta=1/(k_Fd)$, that is, at $q=1/d$. As the spacer grows, the important wavevector shrinks with it, and $qd$ stays of order one. This is how exponential attenuation at fixed $q$ becomes a power law for the mobility.

The leading correction comes from $(1+q/q_s)^{-2}\approx1-2q/q_s$. The mean of $q$ under the same weight is $3/(2d)$, so the rate is lowered by the fraction $3/(q_sd)$ and the mobility is raised by the factor $1+3/(q_sd)$ to first order. The cubic law thus needs $q_sd$ well above 3.

For numbers, take round values for a GaAs channel: $m=0.067$, $\kappa=12.9$, $n=N=5\times10^{11}\ \mathrm{cm^{-2}}$, $d=10$ nm and a temperature of 4 K. The Fermi wavevector is $k_F=\sqrt{2\pi n}=0.177\ \mathrm{nm^{-1}}$, the Fermi energy 17.9 meV, and $q_s=0.196\ \mathrm{nm^{-1}}$. Hence $k_Fd=1.77$ and $q_sd=1.96$; neither is large.

The factor $e^{-2qd}$ is 0.70 at $q=0.1k_F$, 0.029 at $k_F$ and $8.3\times10^{-4}$ at $2k_F$. The spacer almost removes backscattering, but takes only 30% from the squared potential at $q=0.1k_F$. With $e^2=1.44$ eV nm restored, the bare potential of one donor at $q=k_F$ is

$$V_0(k_F)=\frac{2\pi(1.44)}{12.9\times0.177}\,e^{-1.77}\approx0.67\ \mathrm{eV\,nm^2}.$$

Screening multiplies it by $0.177/(0.177+0.196)=0.47$, which gives $0.32\ \mathrm{eV\,nm^2}$.

The angular integral gives a mobility of $5.5\times10^3\ \mathrm{cm^2/Vs}$ without screening and $1.04\times10^5\ \mathrm{cm^2/Vs}$ with it, a factor of 19. Screening matters so much because the small wavevectors that survive the spacer are the ones for which $q/(q+q_s)$ is small. The cubic law, with the factor $e/\hbar=1.52\times10^{15}\ \mathrm{V^{-1}s^{-1}}$ restored, gives

$$\mu\approx1.52\times10^{15}\times\frac{8(1.772)^3}{\pi(5\times10^{11})}\approx4.3\times10^4\ \mathrm{cm^2/Vs}.$$

The full integral is larger by a factor of 2.4, close to the first-order factor $1+3/1.96=2.5$, though the correction is too large here for that agreement to be guaranteed. At $d=40$ nm the two mobilities are $3.8\times10^6$ and $2.8\times10^6\ \mathrm{cm^2/Vs}$, a ratio of 1.38, and the first-order factor is also 1.38.

Doubling the spacer from 10 to 20 nm, with both densities held fixed, reduces the squared potential at $q=2k_F$ by a factor of 1200. The mobility rises only by a factor of 5.8, because most of the remaining scattering has smaller $q$.

The attenuation law also depends on the surroundings. Suppose a spacer of permittivity $\epsilon_2$ separates a medium $\epsilon_1$ above the charged plane from a medium $\epsilon_3$ below the channel. Below the channel $\phi=\phi_0e^{qz}$. Continuity of $\phi$ and of $\epsilon\phi'$ at $z=0$ gives, inside the spacer,

$$\phi=\phi_0\left[\cosh qz+\frac{\epsilon_3}{\epsilon_2}\sinh qz\right].$$

Above the charge the potential decays as $e^{-q(z-d)}$. The jump condition $\epsilon_1\phi'(d^+)-\epsilon_2\phi'(d^-)=-4\pi\sigma$ then yields

$$\phi_0=\frac{4\pi\epsilon_2\,\sigma}{q\left[\epsilon_2(\epsilon_1+\epsilon_3)\cosh qd+(\epsilon_2^2+\epsilon_1\epsilon_3)\sinh qd\right]} .$$

If $\epsilon_1=\epsilon_2$, the bracket becomes $\epsilon_2(\epsilon_2+\epsilon_3)e^{qd}$. A single interface at the channel therefore leaves the exponential intact and replaces $\kappa$ by the mean permittivity. A dissimilar spacer does not. For charge at the HfO$_2$/SiO$_2$ interface of a silicon gate stack, with the HfO$_2$ treated as thick, the metal gate left out, and rough permittivities 20, 3.9 and 11.7, the squared potential at $qd=0.5$ is 0.21 of its value at $d=0$; the simple exponential would give 0.37. For large $qd$ both hyperbolic functions approach $e^{qd}/2$, so the decay again follows $e^{-2qd}$, with a changed prefactor.

A metal gate at height $g$ above the donors adds an opposite image charge at $z=d+2g$, which multiplies $V_0$ by $1-e^{-2qg}$. The channel electrons have images too, at distance $2(d+g)$, so $q_s$ in the screened denominator is replaced by $q_s[1-e^{-2q(d+g)}]$. This depends on $d$, and the attenuation of the screened potential is no longer purely exponential. For $g=20$ nm the mobility in the example rises by 8%.

One large omission so far is the thickness of the channel. A standard trial density is $\rho(z)=\tfrac12b^3z^2e^{-bz}$, with $z$ now measured into the GaAs, away from the donors. Its kinetic energy per electron is

$$\frac{b^2}{4m}\int_0^\infty\left(1-\frac u2\right)^2e^{-u}du=\frac{b^2}{8m}.$$

Without depletion charge, the field at depth $z$ comes from the electrons lying deeper. Their fraction is $p(u)=e^{-u}(1+u+u^2/2)$ with $u=bz$, and the field energy per electron is

$$\frac{2\pi n}{\kappa b}\int_0^\infty p^2\,du=\frac{2\pi n}{\kappa b}\,\frac{33}{16}=\frac{33\pi n}{8\kappa b}.$$

The number follows from $p^2=e^{-2u}(1+2u+2u^2+u^3+u^4/4)$, integrated term by term. Setting the derivative of the total energy to zero, $b/4m=33\pi n/(8\kappa b^2)$, gives $b^3=33\pi mn/(2\kappa)$. The mean depth $3/b$ is 10.2 nm, as large as the spacer itself.

Leaving out depletion charge has a limit. Measured from the band edge at the interface, the trial state puts the Fermi level at $5b^2/8m+E_F\approx79$ meV, while the band edge deep in the GaAs lies at $(4\pi n/\kappa)(3/b)\approx72$ meV. Some electrons would therefore spill out of the first subband. A depletion charge from residual acceptors in the GaAs can hold them in and makes the channel somewhat thinner. In a self-consistent Hartree solution about $5\times10^{10}\ \mathrm{cm^{-2}}$ is just enough (subband spacing 19 meV against $E_F=17.9$ meV), while $10^{10}\ \mathrm{cm^{-2}}$ is not (12 meV). The estimates here keep all electrons in the first subband and neglect that thinning.

Averaging $e^{-qz}$ over the density multiplies $V_0$ by $[b/(b+q)]^3$. The electrons' mutual interaction is weakened as well: $q_s$ is multiplied by the average of $e^{-q|z-z'|}$ over two electrons. The first change raises the mobility and the second lowers it. Together they give $3.1\times10^5\ \mathrm{cm^2/Vs}$, three times the thin-channel value. The trial density vanishes at the interface, as for an infinitely high barrier. With a barrier of 0.25 eV and a barrier mass of 0.092 the electrons penetrate the spacer and sit about 2 nm closer to the donors; a self-consistent solution then gives about $2.3\times10^5\ \mathrm{cm^2/Vs}$, a factor of a little over two.

Donor correlation is of similar weight. If the ionised donors keep a minimum spacing of $0.6N^{-1/2}$, a chosen value, positions placed at random one after another under this rule give $S\approx0.23$ at the smallest wavevectors, and the thin-channel mobility rises by a factor of 3.7 in a cell of 200 charges and 3.6 in a cell of 800. The minimum spacing alone does not fix $S$; other ways of arranging the charges give somewhat different values. The two enhancements were computed separately, and their product is not a computed result. Using permittivity 12.0 for the barrier, by contrast, lowers the mobility by 2.5%.

Temperature enters through the average $\mu=\int E\tau(-f')dE\,/\,(m\int E(-f')dE)$, where $f$ is the Fermi function. The long-wavelength response becomes $(m/\pi)f(0)$. Since $n=(m/\pi)T\ln(1+e^{\mu_c/T})$, with $\mu_c$ the chemical potential and $T$ in energy units, $f(0)=1-e^{-E_F/T}$. At 4 K the mobility changes by 0.2 to 0.3%, depending on whether the $q$ dependence of the response is kept. At 300 K remote charge alone would allow $3.6\times10^5\ \mathrm{cm^2/Vs}$, if all electrons stay in one subband and the long-wavelength screening is used at all $q$. The first assumption is poor at that temperature, because higher subbands lie within about the thermal energy of the first, so this value is only a rough guide. The second assumption matters little: the full $q$-dependent response lowers the value by 2%.

Polar-optical phonons then take over. For a slow bulk electron absorbing a phonon of energy $\omega$, take the standard polar coupling, whose squared matrix element, multiplied by the crystal volume, is $2\pi\omega\Delta/q^2$, with $\Delta=1/\kappa_\infty-1/\kappa$. With phonon occupation $N_p$ the golden rule gives

$$\frac1{\tau_p}=2\pi N_p\int\frac{4\pi q^2dq}{(2\pi)^3}\frac{2\pi\omega\Delta}{q^2}\,\delta\!\left(\frac{q^2}{2m}-\omega\right)=N_p\Delta\sqrt{2m\omega}.$$

This is the total scattering rate. A mobility needs the momentum-relaxation rate, which weights each event by the forward momentum lost, and faster electrons can also emit phonons. Using $\tau_p$ as a rough substitute, with $\omega=0.036$ eV and $\kappa_\infty=10.9$, gives a mobility of order $10^4\ \mathrm{cm^2/Vs}$ at 300 K. At room temperature a wider spacer would therefore gain little in this example.

The remaining checks concern the model's footing. The variance of the screened potential is $N\int d^2q\,|V|^2/(2\pi)^2$; its root is 3.6 meV, or 0.20 of the Fermi energy. That is small enough to make lowest-order scattering plausible, but it does not prove it accurate. For one isolated screened charge, exact phase shifts give a rate 8% below the lowest-order value if the charge attracts electrons and 10% above it if it repels them, so the mobilities above carry an uncertainty of that order. The spacer field $4\pi n/\kappa$ is 0.07 MV/cm, against a rough breakdown field of 0.4 MV/cm. For a barrier of $U_b=0.25$ eV the simple tunnelling factor $e^{-2d\sqrt{2mU_b}}$ is $1.7\times10^{-6}$. The electron's subband energy, about 0.06 eV, and the tilt of the barrier in the spacer field both lower the effective barrier, to about 0.155 eV on average; the factor is then about $3\times10^{-5}$, still small. The Fermi energy is about 1% of the rough band gap of 1.5 eV, so band nonparabolicity should be slight.

Real modulation-doped GaAs layers with spacers of this size reach low-temperature mobilities of rough order $10^5$ to $10^6\ \mathrm{cm^2/Vs}$, and the model lies at the lower end. Of the corrections computed here for low temperature, channel thickness and donor correlation are the largest; thickness raises the mobility by a factor of two to three, depending on the barrier, and the chosen correlation by a little under four. Background impurities, interface roughness, acoustic phonons and higher subbands are not included, so the values describe remote charge alone. The numerical output below lists the inputs and results.

## Calculated quantities

```
effective mass (electron masses): 0.067
permittivity channel, barrier: 12.9, 12.0
electron density: 5.0e+11 cm^-2
ionised donor density: 5.0e+11 cm^-2
spacer: 10 nm; temperature: 4 K
Fermi wavevector: 0.1772 nm^-1
Fermi energy: 17.86 meV
screening wavevector: 0.1963 nm^-1
k_F d: 1.772; q_s d: 1.963
exp(-2qd) at q = 0.1 k_F: 7.015e-01
exp(-2qd) at q = k_F: 2.887e-02
exp(-2qd) at q = 2 k_F: 8.336e-04
bare V(k_F), one charge: 0.6724 eV nm^2
screened V(k_F), one charge: 0.3190 eV nm^2
unscreened mobility, 10 nm: 5.454e+03 cm2/Vs
d = 5 nm: screened mobility 2.101e+04 cm2/Vs
d = 5 nm: asymptotic law 5.386e+03 cm2/Vs
d = 10 nm: screened mobility 1.037e+05 cm2/Vs
d = 10 nm: asymptotic law 4.309e+04 cm2/Vs
d = 20 nm: screened mobility 6.018e+05 cm2/Vs
d = 20 nm: asymptotic law 3.447e+05 cm2/Vs
d = 40 nm: screened mobility 3.798e+06 cm2/Vs
d = 40 nm: asymptotic law 2.757e+06 cm2/Vs
mobility ratio 20 nm / 10 nm: 5.80
1/exp(-2qd) gain, 10 to 20 nm, q=2k_F: 1199.7
relaxation time, 10 nm: 3.952 ps
mean depth of thick channel: 10.20 nm
mobility with thickness: 3.149e+05 cm2/Vs
thickness / thin ratio: 3.04
barrier-permittivity ratio: 0.9752
gate above donors: 20 nm
gated / ungated mobility ratio: 1.082
minimum donor spacing / N^(-1/2): 0.6
structure factor at smallest q: 0.23
correlated / random mobility ratio: 3.67
4 K / zero-temperature mobility: 1.0025
remote-charge mobility, 300 K: 3.559e+05 cm2/Vs
phonon energy: 0.036 eV; fast permittivity: 10.9
polar-phonon estimate, 300 K: 1.01e+04 cm2/Vs
rms screened disorder: 3.57 meV
rms disorder / Fermi energy: 0.200
spacer field: 0.0701 MV/cm
rough breakdown field (input): 0.4 MV/cm
field / breakdown: 0.175
barrier height (input): 0.25 eV
tunnelling decay over spacer: 1.74e-06
Fermi energy / rough 1.5 eV gap: 0.0119
gate-stack permittivities HfO2, SiO2, Si: 20, 3.9, 11.7
gate stack at qd = 0.5: squared ratio 0.2108
uniform medium at same qd: 0.3679
```
